# Seniority in j^n: Labelling of States and Conservation by Two-Body Interactions

Consider $n$ identical fermions in one relativistic subshell, that is, in the $2j+1$ orbitals $m=-j,\dots,j$ sharing one radial function and one half-integer $j$. Let $\Omega=j+\tfrac12$, so the subshell holds $2\Omega$ particles. The normalized creator of a pair with angular momentum $K$ is

$$A^\dagger_{KM}=\frac1{\sqrt2}\sum_{m_1m_2}\langle jm_1jm_2|KM\rangle\,a^\dagger_{m_1}a^\dagger_{m_2},\qquad K=0,2,\dots,2j-1 .$$

Odd $K$ are absent because their coupling coefficients are symmetric under exchange. A Hermitian, rotation-invariant, number-conserving two-body interaction within the subshell is

$$V=\sum_K V_K\sum_M A^\dagger_{KM}A_{KM},$$

where $V_K$ is the energy of a pair coupled to $K$. The Coulomb and Breit interactions, taken to first order with fixed orbitals, have this form. Mixing with other configurations can produce effective three-body terms, which are excluded here. The model thus presumes $jj$ coupling. Where Coulomb splittings exceed the spin–orbit splitting, as for $4f$ electrons, the subshells $j=l\pm\tfrac12$ mix strongly and the results below do not apply to either one alone. The one-body energy is the same for all states of $j^n$ and is dropped.

The problem asks two separate questions. Does seniority, together with $J$, identify each multiplet of $j^n$? And does $V$ conserve seniority? For each, we want the first $j$ and the first $n$ at which the answer becomes no.

## (a) Define seniority and find the spectrum of the pair operator

*Let $S_+=\tfrac12\sum_m s_m a^\dagger_m a^\dagger_{-m}$ with $s_m=(-1)^{j-m}$, and $S_-=S_+^\dagger$. Find the eigenvalues of $S_+S_-$.*

**Solution.** Since $s_{-m}=-s_m$, the terms $m$ and $-m$ are equal, and $S_+=\sum_{m>0}b_m^\dagger$ with $b^\dagger_m=s_ma^\dagger_ma^\dagger_{-m}$. With $\hat n_m=a_m^\dagger a_m$,

$$b_m^\dagger b_m=\hat n_m\hat n_{-m},\qquad b_mb_m^\dagger=(1-\hat n_m)(1-\hat n_{-m}).$$

Their difference is $\hat n_m+\hat n_{-m}-1$. Different pairs commute, so summing over the $\Omega$ values $m>0$ gives

$$[S_+,S_-]=N-\Omega. \tag{1}$$

Also $\langle jm\,j{-m}|00\rangle=s_m/\sqrt{2\Omega}$, hence $S_+=\sqrt\Omega\,A^\dagger_{00}$. It is a rotational scalar and leaves $J,M$ unchanged.

Let $\chi$ contain $v$ particles and satisfy $S_-\chi=0$. The number $v$ is the seniority of $\chi$ and of all states $S_+^p\chi$. Moving $S_-$ to the right through the $p$ factors, with $S_-S_+=S_+S_-+\Omega-N$, gives

$$S_-S_+^p\chi=\sum_{i=0}^{p-1}(\Omega-v-2i)\,S_+^{p-1}\chi=p(\Omega-v-p+1)\,S_+^{p-1}\chi .$$

With $p=(n-v)/2$, the eigenvalue of $S_+S_-$ is therefore

$$f_n(v)=\tfrac14(n-v)(2\Omega-n-v+2). \tag{2}$$

These states span everything: at fixed $n$, the orthogonal complement of the kernel of $S_-$ is the range of $S_+$ acting on $n-2$ particles, and the argument repeats for $n-2$. For $p=1$ the norm is $\|S_+\chi\|^2=(\Omega-v)\|\chi\|^2\ge0$, so $v\le\Omega$. The factor $p(\Omega-v-p+1)$ stays positive up to $p=\Omega-v$, so a given $\chi$ appears once in each of $n=v,v+2,\dots,2\Omega-v$.

Different seniorities have different eigenvalues, because

$$f_n(v)-f_n(v')=\tfrac14(v-v')(v+v'-2\Omega-2)$$

and $v+v'\le2\Omega$. Thus $V$ conserves seniority if and only if $[V,S_+S_-]=0$.

## (b) Count the multiplets with given seniority and J

*Find the first $j$ and $n$ for which $(v,J)$ occurs more than once.*

**Solution.** Let $D_n(J)$ be the number of multiplets $J$ in $j^n$. From (1),

$$\|S_+\psi\|^2=\|S_-\psi\|^2+(\Omega-N)\|\psi\|^2,$$

so $S_+$ annihilates no state with $N<\Omega$. For $v\le\Omega$ its range inside $j^v$ thus contains $D_{v-2}(J)$ multiplets, and the number with seniority $v$ is

$$d(v,J)=D_v(J)-D_{v-2}(J). \tag{3}$$

By part (a) the same number holds in every $j^n$ in which $v$ occurs.

To find $D_n$, start from the occupation of largest $M$, which is $M_{\max}=n(2\Omega-n)/2$. Lowering the particles by a total of $k$ steps without double occupation amounts to a partition of $k$ into at most $n$ parts, none larger than $2\Omega-n$. If $c(k)$ is the number of such partitions, then $D_n(M_{\max}-k)=c(k)-c(k-1)$.

For $j=7/2$:

- $n=3$, $M_{\max}=15/2$: $c=1,1,2,3,4,5,6,6$ for $k=0,\dots,7$. The differences give $J=\frac{15}2,\frac{11}2,\frac92,\frac72,\frac52,\frac32$, once each. Removing $J=7/2$, which has $v=1$, leaves the $v=3$ states.
- $n=4$, $M_{\max}=8$: $c=1,1,2,3,5,5,7,7,8$ for $k=0,\dots,8$. The differences give $J=8,6,5,4,4,2,2,0$. Removing the two-particle values $0,2,4,6$ leaves $v=4$ with $J=2,4,5,8$.

No pair $(v,J)$ repeats. For $j=5/2$, $n=3$, the counts $1,1,2,3,3$ give $J=\frac92,\frac52,\frac32$, so $v=3$ has $J=\frac32,\frac92$. Seniorities $0$, $1$ and $2$ have $J=0$, $J=j$ and $J=2,4,\dots,2j-1$, each once. This completes all cases with $j\le7/2$: the labels $(n,v,J,M)$ are unique there.

For $j=9/2$, $n=4$, we have $M_{\max}=12$ and parts no larger than 6. The counts needed are $c(5)=6$, $c(6)=9$, $c(7)=10$, $c(8)=13$, so

$$D_4(6)=9-6=3,\qquad D_4(4)=13-10=3 .$$

Subtracting the one two-particle state in each case gives $d(4,6)=d(4,4)=2$. Enumerating the occupations by computer gives the full lists:

- $v=3$: $J=\frac32,\frac52,\frac72,\frac92,\frac{11}2,\frac{13}2,\frac{15}2,\frac{17}2,\frac{21}2$
- $v=4$: $J=0,2,3,4,4,5,6,6,7,8,9,10,12$
- $v=5$: $J=\frac12,\frac52,\frac72,\frac92,\frac{11}2,\frac{13}2,\frac{15}2,\frac{17}2,\frac{19}2,\frac{25}2$

Uniqueness first fails in $(9/2)^4$, through the doubled $J=4$ and $J=6$ with $v=4$. The same doubling returns in $(9/2)^6$; the other particle numbers of this subshell are free of it.

## (c) Reduce conservation for all n to a three-particle question

*Show that, for $j\ge3/2$, $V$ conserves seniority for every $n$ if and only if $S_+a_m^\dagger|0\rangle$ is an eigenstate of $V$. What follows for $j\le7/2$?*

**Solution.** The commutator $[A_{KM},S_+]$ contains a constant and terms $a^\dagger a$. Multiplying by $A^\dagger_{KM}$ on the left, we see that $[V,S_+]$ consists of a term with two creators and terms with three creators and one annihilator. On the vacuum only the first survives, and there $[V,S_+]|0\rangle=VS_+|0\rangle=V_0S_+|0\rangle$. A product of creators is fixed by its action on the vacuum, so

$$[V,S_+]=V_0S_++\sum_mB_m^\dagger a_m, \tag{4}$$

where each $B_m^\dagger$ contains three creators.

Suppose that $VS_+a_m^\dagger|0\rangle=E\,S_+a_m^\dagger|0\rangle$. Rotation invariance makes $E$ independent of $m$. Apply (4) to $a_m^\dagger|0\rangle$. Since $V$ annihilates a single particle, the left side is $E\,S_+a_m^\dagger|0\rangle$, and therefore

$$B_m^\dagger|0\rangle=(E-V_0)S_+a_m^\dagger|0\rangle .$$

This fixes the operator, $B_m^\dagger=(E-V_0)S_+a_m^\dagger$, and (4) becomes

$$[V,S_+]=S_+F,\qquad F=V_0+(E-V_0)N. \tag{5}$$

The adjoint is $[V,S_-]=-FS_-$. Consequently

$$[V,S_+S_-]=S_+FS_--S_+FS_-=0 .$$

Conversely, $S_+a_m^\dagger|0\rangle$ is the one state of $j^3$ with $v=1$ and projection $m$. If $V$ conserves $v$ and $M$, it must be an eigenstate.

For $j=5/2$ and $7/2$, part (b) found $J=j$ once in $j^3$. For $j=3/2$, three particles are one hole, again with $J=j$ once. Rotation invariance then leaves $V$ no other state to mix in, and the eigenvalue condition holds for any $V_K$. For $j=1/2$ each $n$ has one multiplet, so there is nothing to mix. Hence every interaction of the stated form conserves seniority for $j\le7/2$, at every $n$. This includes $(7/2)^4$, where $J=2$ and $J=4$ each occur with both $v=2$ and $v=4$, and rotation invariance alone would permit mixing.

## (d) Find the three-particle energy E

*Express $V$ in the space of three particles with total $J=j$, and find $E$.*

**Solution.** Let $|K\rangle=[A_K^\dagger a^\dagger]^{j}_m|0\rangle$, a pair $K$ coupled with a third particle to total $j$; these states are neither normalized nor orthogonal. Acting with $A_{KM}$ on three particles leaves one particle, so we may insert $\sum_\mu a_\mu^\dagger|0\rangle\langle0|a_\mu$ between $A^\dagger_{KM}$ and $A_{KM}$. Coupling $K$ and $j$ is an orthogonal change of basis, and in the $J=j$ space

$$V=\sum_KV_K|K\rangle\langle K|. \tag{6}$$

For the overlaps, write $|K\rangle$ as $\sqrt3\,\mathcal A\,|(12)K,3;j)$, where $|(12)K,3;j)$ is a product state with particles 1 and 2 coupled to $K$, and $\mathcal A$ projects on antisymmetric states. The factor is $\sqrt{3!}$ from three creators times $1/\sqrt2$ from $A^\dagger$. On states already antisymmetric in 1 and 2, $\mathcal A$ has the same matrix elements as $\frac13(1-2P_{23})$. The exchange $P_{23}$ is a recoupling,

$$((12)K,3;j|(13)K',2;j)=(-1)^{2j+K+K'}\sqrt{(2K+1)(2K'+1)}\begin{Bmatrix}j&j&K\\j&j&K'\end{Bmatrix}.$$

The phase is $-1$, because $2j$ is odd and $K,K'$ are even. Thus

$$\langle K|K'\rangle=\delta_{KK'}+2\sqrt{(2K+1)(2K'+1)}\begin{Bmatrix}j&j&K\\j&j&K'\end{Bmatrix}. \tag{7}$$

For $K'=0$ the $6j$ symbol is $-1/(2\Omega)$, which gives

$$\langle0|0\rangle=\frac{\Omega-1}\Omega,\qquad\langle K|0\rangle=-\frac{\sqrt{2K+1}}\Omega\quad(K>0). \tag{8}$$

Here $|0\rangle$ in (7) and (8) is the state $|K{=}0\rangle$, proportional to $S_+a_m^\dagger$ acting on the vacuum. Its expectation value of $V$ is

$$E=\frac{\sum_KV_K\langle K|0\rangle^2}{\langle0|0\rangle}=\frac{\Omega-1}\Omega V_0+\sum_{K>0}\frac{(2K+1)V_K}{\Omega(\Omega-1)}. \tag{9}$$

If all $V_K$ equal one constant $V_0$, then $\sum_{K>0}(2K+1)=(2\Omega+1)(\Omega-1)$ and $E=3V_0$, the energy of three pairs.

## (e) Use conservation to obtain energies in (7/2)^4

*Find how energy changes when $p$ zero-coupled pairs are added. Use $V_0,V_2,V_4,V_6=3.0,2.0,1.6,1.4$ eV, chosen as round model parameters.*

**Solution.** Equation (5) reads $VS_+=S_+(V+F)$. Adding the pair numbered $i=0,\dots,p-1$ to a state of $v+2i$ particles raises the energy by $V_0+(E-V_0)(v+2i)$. The sum is

$$\Delta=pV_0+(E-V_0)\,p(v+p-1). \tag{10}$$

For $j=7/2$, $\Omega=4$ and (9) gives

$$E=\tfrac34(3.0)+\tfrac1{12}\left[5(2.0)+9(1.6)+13(1.4)\right]=2.25+3.55=5.80\ \text{eV}.$$

So $E-V_0=2.80$ eV. With $v=0$, $p=2$, the $J=0$ energy is $6.0+2(2.8)=11.6$ eV. With $v=2$, $p=1$, it is $V_J+3.0+2(2.8)=V_J+8.6$ eV, or 10.6, 10.2 and 10.0 eV for $J=2,4,6$. Numerical diagonalization in the full four-particle space gives the same values. The spacings among the $v=2$ levels equal those of two particles, because (10) does not depend on $J$.

## (f) Find where conservation fails for j = 9/2

*Derive the condition on $V_K$ and the mixing element.*

**Solution.** In $(9/2)^2$ no $J$ repeats, so no mixing is possible. In $(9/2)^3$, $J=9/2$ occurs twice, with $v=1$ and $v=3$. The $v=3$ state is the part of $|2\rangle$ orthogonal to $|0\rangle$:

$$|\phi\rangle=|2\rangle-|0\rangle\frac{\langle0|2\rangle}{\langle0|0\rangle}.$$

From (7) and (8), for $K>0$,

$$\langle\phi|K\rangle=\langle2|K\rangle-\frac{\sqrt{5(2K+1)}}{\Omega(\Omega-1)}=\frac{\sqrt5\,q_K}{\sqrt{2K+1}},$$

$$q_K=(2K+1)\left[\frac{\delta_{K2}}5+2\begin{Bmatrix}j&j&2\\j&j&K\end{Bmatrix}-\frac1{\Omega(\Omega-1)}\right].$$

Also $\langle\phi|0\rangle=0$, and $\langle\phi|\phi\rangle=\langle\phi|2\rangle=q_2$. Using (6), (8) and both norms, the normalized element is

$$\langle v{=}3|V|v{=}1\rangle=-\frac{\sqrt5\sum_{K>0}q_KV_K}{\sqrt{\Omega(\Omega-1)q_2}}. \tag{11}$$

Evaluating the $6j$ symbols by exact computer algebra gives $q_2,q_4,q_6,q_8=\frac{13}{132},-\frac{21}{44},\frac{403}{660},-\frac{51}{220}$. Multiplication by 660 turns the condition for no mixing into

$$65V_2-315V_4+403V_6-153V_8=0. \tag{12}$$

By part (c), this single condition is necessary and sufficient for conservation at all $n$ together. When it is violated, as in part (g), seniority mixes for $n=3,\dots,7$, while $n\le2$ and $n\ge8$ stay unmixed. Two interactions must satisfy it. A constant $V_K$ depends on $N$ alone, and indeed $65-315+403-153=0$. The choice $V_K=K(K+1)$ gives $V=\mathbf J^2+N(N-2)j(j+1)$, which commutes with $S_+S_-$, and indeed $390-6300+16926-11016=0$.

A general interaction violates (12). Conservation therefore first fails in $(9/2)^3$, one particle before uniqueness does.

## (g) Put numbers to both failures

*Add $V_8=1.0$ eV to the parameters of part (e). Examine $(9/2)^3$ and $(9/2)^4$.*

**Solution.** The left side of (12) is $130-504+564.2-153=37.2$ eV. With $\Omega=5$ the prefactor in (11) is $\sqrt{5/20}=\frac12$, so the mixing element has magnitude

$$\frac12\,\frac{37.2/660}{\sqrt{13/132}}=0.0898\ \text{eV}.$$

The diagonal elements are $E=5.380$ eV from (9) for $v=1$, and $\sum_K5V_Kq_K^2/[(2K+1)q_2]=4.452$ eV for $v=3$. The two-by-two matrix has levels 5.389 and 4.443 eV. The upper one contains 0.9% of $v=3$. Seniority remains a good approximate label here because the coupling is about a tenth of the 0.93 eV separation. These numbers belong to the model parameters, which are not a Coulomb set: written in Slater integrals they would need $F^8\approx-14$ eV. The Coulomb interaction also violates (12); nonrelativistic hydrogenic $5g$ radial functions give an admixture of 0.6%.

In $(9/2)^4$ mixing is not confined to the doubled levels; at $J=0$, for instance, $v=0$ and $v=4$ are coupled by 0.180 eV. For $J=4$ and $J=6$, which have three states each, numerical diagonalization gives:

| $J$ | Energy (eV) | $v=2$ weight (%) |
|---|---|---|
| 4 | 8.701 | 1.8 |
| 4 | 9.007 | 0.0 |
| 4 | 9.475 | 98.2 |
| 6 | 8.405 | 2.1 |
| 6 | 8.681 | 0.0 |
| 6 | 9.085 | 97.9 |

The middle levels have no $v=2$ part. Half of the reason follows from (12): any $V$ is a conserving interaction plus a multiple of one fixed breaking interaction $W$. Acting on the $v=2$ state, $W$ reaches one direction in the two-dimensional $v=4$ space, and the perpendicular direction never couples to $v=2$. That this direction is also uncoupled from the other $v=4$ state is a numerical finding, obtained for each $V_K$ separately and not derived here.

The two failures are independent. Solving (12) for the last parameter gives $V_8=190.2/153=1.243$ eV, which restores conservation at every $n$. The count in part (b) contains no $V_K$, so $(9/2)^4$ still has two $v=4$ states for $J=4$ and two for $J=6$. Seniority is then a good quantum number but an incomplete label.
